# The spherical acceptor Hamiltonian and its coupling parameter from Luttinger parameters

## What has to be decided

Before computing a shallow acceptor level, one must choose between two calculations. The full problem has four coupled envelope functions in three dimensions and a cubic, non-spherical kinetic energy. The spherical approximation reduces the lowest level to two coupled radial equations with a single band parameter $\mu$. The choice depends on how large the discarded cubic part is. The spherical result also depends on how $\mu$ is formed from the three Luttinger parameters: in the example below, replacing the correct average of $\gamma_2$ and $\gamma_3$ by their plain mean moves the level by more than the whole cubic correction.

## The starting Hamiltonian

Consider a fourfold valence band edge, described by angular momentum matrices $J_i$ with $J=3/2$, so that $J^2=15/4$. We use Hartree atomic units and count hole energies positive into the band. A bound hole then has $E<0$ and binding energy $-E$. With $\{A,B\}=(AB+BA)/2$,

$$H=\frac{\gamma_1+\tfrac52\gamma_2}{2}\,p^2-\gamma_2\sum_i p_i^2J_i^2-2\gamma_3\sum_{i<k}p_ip_k\{J_i,J_k\}-\frac{1}{\varepsilon r}.$$

This assumes a split-off band far away compared with the binding energy, no terms linear in $p$, no magnetic field, a constant dielectric constant $\varepsilon$, and no short-range potential at the impurity.

Two directions show what the parameters mean. For $\mathbf p$ along [100], $J_x^2$ has eigenvalues $9/4$ and $1/4$, and the kinetic energies are $(\gamma_1\mp2\gamma_2)p^2/2$. Along [111], $p_i^2=p^2/3$, so the second term is $-\tfrac54\gamma_2p^2$ and cancels the $\gamma_2$ in the first. The third term is $-\gamma_3[(\mathbf p\cdot\mathbf J)^2-\tfrac54p^2]$, which gives $(\gamma_1\mp2\gamma_3)p^2/2$. Unequal $\gamma_2$ and $\gamma_3$ therefore make the masses depend on direction.

## Traceless tensors

Define

$$P_{ik}=3p_ip_k-\delta_{ik}p^2,\qquad J_{ik}=3\{J_i,J_k\}-\delta_{ik}J^2,$$

$$D=\sum_iP_{ii}J_{ii},\qquad O=\sum_{i\ne k}P_{ik}J_{ik}.$$

Multiplying out the diagonal part,

$$D=\sum_i\left(9p_i^2J_i^2-3p_i^2J^2-3p^2J_i^2+p^2J^2\right)=9\sum_ip_i^2J_i^2-3p^2J^2,$$

because the last three terms sum to $(-3-3+3)p^2J^2$. With $J^2=15/4$,

$$\frac D9=\sum_ip_i^2J_i^2-\frac54p^2.$$

Each off-diagonal term is $9p_ip_k\{J_i,J_k\}$, and each pair occurs twice, so

$$\frac O9=2\sum_{i<k}p_ip_k\{J_i,J_k\}.$$

Inserting both into the kinetic energy $T$ gives

$$T=\frac{\gamma_1}{2}p^2+\frac54\gamma_2p^2-\gamma_2\left(\frac D9+\frac54p^2\right)-\gamma_3\frac O9
=\frac{\gamma_1}{2}p^2-\frac{\gamma_2D+\gamma_3O}{9}.$$

## The rotational average

A traceless symmetric tensor has five independent components. Choose five orthonormal basis tensors, two diagonal and three off-diagonal, and write $P_a$ and $J_a$ for the components of the two tensors. Then

$$\gamma_2D+\gamma_3O=\sum_{ab}M_{ab}P_aJ_b,\qquad M=\mathrm{diag}(\gamma_2,\gamma_2,\gamma_3,\gamma_3,\gamma_3).$$

A joint rotation of $\mathbf p$ and $\mathbf J$ acts on both sets of components with the same orthogonal $5\times5$ matrix $Q$, and so replaces $M$ by $Q^TMQ$. The average of this over all rotations commutes with every $Q$. The five components form an irreducible representation (angular momentum 2), so by Schur's lemma the average is a multiple of the unit matrix. The trace of $M$ does not change under $Q^TMQ$, which fixes the multiple:

$$\bar\gamma=\frac{\mathrm{tr}\,M}{5}=\frac{2\gamma_2+3\gamma_3}{5}.$$

The weights 2 and 3 count the diagonal and off-diagonal components. The remainder follows from

$$\gamma_2-\bar\gamma=-\frac35(\gamma_3-\gamma_2),\qquad\gamma_3-\bar\gamma=\frac25(\gamma_3-\gamma_2),$$

so that

$$\gamma_2D+\gamma_3O=\bar\gamma\,(D+O)+(\gamma_3-\gamma_2)\,C,\qquad C=\frac{2O-3D}{5}.$$

$C$ is a tensor operator of rank 4. To see this, note that a symmetric $5\times5$ matrix has 15 components, which split into ranks 0, 2 and 4 with $1+5+9$ components. Rank 0 is absent because $C$ averages to zero. Rank 2 is absent because $C$ has cubic symmetry, and a symmetric second-rank tensor with cubic symmetry is proportional to the unit tensor, whose traceless part vanishes.

## Scaling, and the coupling parameter

Measure lengths in $a^*=\varepsilon\gamma_1$ and energies in $R^*=1/(2\varepsilon^2\gamma_1)$. Replacing $r$ by $a^*r$ and $p$ by $p/a^*$ changes the coefficients to

$$\frac{\gamma_1}{2a^{*2}}=\frac{1}{2\varepsilon^2\gamma_1}=R^*,\qquad
\frac{1}{\varepsilon a^*}=\frac{1}{\varepsilon^2\gamma_1}=2R^*,\qquad
\frac{\bar\gamma}{9a^{*2}}=\frac{2\bar\gamma}{\gamma_1}\,\frac{R^*}{9}.$$

The rotation-invariant part of $H/R^*$ is the Baldereschi–Lipari spherical Hamiltonian

$$H_s=p^2-\frac2r-\frac\mu9\sum_{ik}P_{ik}J_{ik},\qquad
\boxed{\mu=\frac{2\bar\gamma}{\gamma_1}=\frac{4\gamma_2+6\gamma_3}{5\gamma_1}}$$

The discarded part is, by the same scaling,

$$V=-\frac{2\delta}{9}\,C,\qquad\delta=\frac{\gamma_3-\gamma_2}{\gamma_1}.$$

$H_s$ equals the full Hamiltonian when $\gamma_2=\gamma_3$ and is an approximation otherwise.

## The meaning of $\mu$

Adding the expressions for $D/9$ and $O/9$ completes a square:

$$\frac19\sum_{ik}P_{ik}J_{ik}=(\mathbf p\cdot\mathbf J)^2-\frac54p^2=p^2K,\qquad K=(\hat{\mathbf p}\cdot\mathbf J)^2-\frac54.$$

The component $\hat{\mathbf p}\cdot\mathbf J$ is $\pm\frac32$ or $\pm\frac12$, so $K$ is $+1$ or $-1$, and $K^2=1$. The kinetic energy $p^2(1-\mu K)$ has two branches. Back in atomic units their masses are, for $\mu>0$,

$$m_h=\frac{1}{\gamma_1(1-\mu)},\qquad m_l=\frac{1}{\gamma_1(1+\mu)}.$$

Thus $\mu$ measures the heavy–light splitting relative to the mean curvature. Both masses are positive if $\gamma_1>0$ and $|\mu|<1$; for $|\mu|>1$ the spherical kinetic energy has no lower bound.

## Reduction to two radial functions

$H_s$ commutes with $\mathbf F=\mathbf L+\mathbf J$, since it contains only rotational scalars. At $\mu=0$ the ground state has $L=0$ and hence $F=3/2$. Coupling $J=3/2$ to $F=3/2$ allows $L=0,1,2,3$. $K$ is even in $\mathbf p$ and does not mix even with odd $L$. For given $F_z$, the even sector therefore has two angular states, $|0\rangle$ and $|2\rangle$, labelled by $L$.

The matrix of $K$ in this pair follows without Clebsch–Gordan coefficients. In $|0\rangle$ all directions have equal weight, and the directional average of $(\hat{\mathbf p}\cdot\mathbf J)^2$ is $J^2/3=5/4$, so $K_{00}=0$. The condition $K^2=1$ then gives

$$(K^2)_{00}=|K_{02}|^2=1,\qquad(K^2)_{02}=K_{02}K_{22}=0.$$

Hence $K_{22}=0$, and with a suitable phase of $|2\rangle$ we have $K_{02}=K_{20}=s$ with $s=\pm1$.

In momentum space let the state be $a(p)|0\rangle+b(p)|2\rangle$. The kinetic energy turns the pair $(a,b)$ into

$$\left(p^2a-\mu s\,p^2b,\;\;p^2b-\mu s\,p^2a\right).$$

The plane-wave expansion attaches a factor $i^Lj_L(pr)$ to each $L$. With a common constant $N$,

$$f(r)=N\int_0^\infty a\,j_0(pr)\,p^2dp,\qquad g(r)=-N\int_0^\infty b\,j_2(pr)\,p^2dp.$$

We need operators that turn $j_2$ into $p^2j_0$ and the reverse. The recurrences for spherical Bessel functions, with $z=pr$, are $j_l'-\frac lz j_l=-j_{l+1}$ and $j_l'+\frac{l+1}{z}j_l=j_{l-1}$. Upwards, $j_0'=-j_1$ gives

$$j_0''-\frac{j_0'}{z}=-\left(j_1'-\frac{j_1}{z}\right)=j_2.$$

Downwards, two steps give

$$\left(\frac{d}{dz}+\frac2z\right)\left(\frac{d}{dz}+\frac3z\right)j_2=j_2''+\frac5zj_2'+\frac{6-3}{z^2}j_2=j_0.$$

Since $d/dr=p\,d/dz$, the same operators written in $r$ produce the factor $p^2$.

The coupling term in the $f$ equation is $-\mu s N\int p^2b\,j_0\,p^2dp$. Moving the downward operator outside the integral and using the minus sign in $g$ turns it into $+\mu s(g''+5g'/r+3g/r^2)$. In the $g$ equation the factor $i^2=-1$ likewise changes $-\mu s$ into $+\mu s$. Replacing $g$ by $sg$ removes $s$, and the radial equations are

$$-f''-\frac2rf'-\frac2rf+\mu\left(g''+\frac5rg'+\frac3{r^2}g\right)=Ef,$$

$$-g''-\frac2rg'+\frac6{r^2}g-\frac2rg+\mu\left(f''-\frac1rf'\right)=Eg.$$

## Limits of weak and strong coupling

At $\mu=0$ the equations separate, and the lowest level is the hydrogen value $E=-1$. Changing the signs of $\mu$ and $g$ together leaves the equations unchanged, so $E$ is even in $\mu$ in this sector. There is no linear shift.

For $0\le\mu<1$ the level can be bracketed. The trial state $e^{-r}|0\rangle$ has energy $-1$, because $K_{00}=0$. On the other side, $1-\mu K\ge1-\mu$, so $H_s$ lies above $(1-\mu)p^2-2/r$, a hydrogen problem with ground energy $-1/(1-\mu)$. Therefore

$$-\frac{1}{1-\mu}\le E\le-1.$$

As $\mu\to1$ the level does sink as $1/(1-\mu)$. A trial state made of heavy-hole components alone, with $b=sa$, has kinetic energy $(1-\mu)\langle p^2\rangle$. Shrinking its length in proportion to $1-\mu$ makes both energy terms scale as $1/(1-\mu)$, and the best such state has negative energy. The orbit then becomes small compared with $a^*$, and the assumptions of a parabolic band and a constant $\varepsilon$ fail once it approaches the lattice spacing.

Expanding $f$ and $g$ in 18 Laguerre functions each and diagonalizing gives the following energies and weights of the $L=2$ component.

| $\mu$ | $E/R^*$ | $L=2$ weight |
|---|---|---|
| 0 | −1.000 | 0 |
| 0.25 | −1.060 | 0.027 |
| 0.50 | −1.299 | 0.110 |
| 0.75 | −2.145 | 0.259 |

From $\mu=0.25$ to $0.50$ the shift from $-1$ grows from 0.060 to 0.299, a factor of 5 where a purely quadratic law would give 4. Higher even powers of $\mu$ already matter there.

## What the cubic term does to this level

Between two states with $F=3/2$, a tensor operator can have rank 3 at most. All matrix elements of the rank-4 operator $V$ within the fourfold level therefore vanish: at first order in $\delta$ the level neither moves nor splits.

The sign of the shift follows from the variational principle. The spherical state remains an admissible trial state for $H_s+V$, and its energy is unchanged because $\langle V\rangle=0$. If the spherical level is the lowest of its symmetry class, the true lowest level of that class lies at or below it. For small $\delta$ the leading shift is of second order, proportional to $\delta^2$ at fixed $\mu$.

The second-order calculation also shows which angular momenta are needed. $V$ connects $F=3/2$ to values up to $F=11/2$, and with $J=3/2$ and even $L$ these contain $L\le6$. States with $L=8$ need $F\ge13/2$, so their amplitude is at least of order $\delta^2$ and their effect on the energy at least of order $\delta^4$.

## A worked example

Take round model parameters $\gamma_1=5$, $\gamma_2=1$, $\gamma_3=1.5$ and $\varepsilon=12$. Then

$$\bar\gamma=\frac{2(1)+3(1.5)}{5}=1.3,\qquad\mu=\frac{2(1.3)}{5}=0.52,\qquad\delta=\frac{0.5}{5}=0.1.$$

The spherical masses are $m_h=1/(5\times0.48)=0.417$ and $m_l=1/(5\times1.52)=0.132$ electron masses. The actual heavy mass is $1/(5-2)=0.333$ along [100] and $1/(5-3)=0.500$ along [111], so the spherical value replaces a considerable anisotropy.

The units are

$$R^*=\frac{1}{2(144)(5)}=6.944\times10^{-4}\ \text{hartree}=18.90\ \text{meV},\qquad a^*=60\ \text{bohr}=3.18\ \text{nm}.$$

The radial equations give $E=-1.3318\,R^*$, a binding energy of $9.249\times10^{-4}$ hartree, or 25.17 meV. The $L=2$ component has weight 0.119. The bracket derived above runs from $-1/0.48=-2.08\,R^*$ to $-1\,R^*$, or from 39.4 to 18.9 meV of binding. A hydrogen formula with the heavy mass would thus overbind the hole strongly, and one with the mass $1/\gamma_1$ would underbind it.

The full cubic Hamiltonian was diagonalized in a basis of 14 Gaussians for each angular function, for even $L$ up to a maximum value:

| largest $L$ | $E/R^*$ |
|---|---|
| 2 | −1.3481 |
| 4 | −1.3529 |
| 6 | −1.3535 |
| 8 | −1.3535 |

The last step changes nothing at this precision, in accord with the order count for $L=8$. The Gaussian basis leaves these energies about $2\times10^{-5}\,R^*$ too high, so with a converged radial basis the last two entries round to $-1.3536$. The same basis gives $-1.3318\,R^*$ without the cubic term, so the cubic shift is $-0.0217\,R^*$, or $-0.41$ meV. This is 1.6% of the spherical binding energy, although the heavy mass is larger by half along [111] than along [100]. The effect is small because the first-order term vanishes and because $\delta/(1-\mu)$ is only 0.21 for these model parameters.

The quadratic law can be seen by keeping $\mu=0.52$ and averaging the shifts for $+\delta$ and $-\delta$, which removes odd powers. With $L\le4$, the averages are $-0.00534\,R^*$ at $|\delta|=0.05$ and $-0.00133\,R^*$ at $|\delta|=0.025$. Their ratio is 4.02, close to 4. Including $L=6$, which also enters at second order, enlarges both averages by about 3% and leaves the ratio at 4.02.

The weights in $\bar\gamma$ matter on this scale. The plain mean $(\gamma_2+\gamma_3)/2=1.25$ would give $\mu=0.50$ and $E=-1.2985\,R^*$. The error relative to the spherical result is $0.033\,R^*$, or 0.63 meV, larger than the cubic shift of 0.41 meV. This ordering holds for small $\delta$ only, since the error from the wrong mean is of first order in $\delta$ and the cubic shift is of second order. With the parameters of silicon quoted below, the cubic shift is about twice the error of the plain mean.

## When the spherical model is not enough

For the lowest level, with $\mu>0$ and $|\delta|$ small compared with $1-\mu$, the radial equations are a sound first calculation, and the cubic term can be added as a second-order correction. The comparison is with $1-\mu$ because, for positive $\gamma_2$ and $\gamma_3$, the heavy-hole curvature, divided by $\gamma_1$, is $1-\mu+\tfrac65\delta$ along [100] and $1-\mu-\tfrac45\delta$ along [111]. When $\mu$ is close to 1, even a small $\delta$ changes it by a large fraction. Common hosts are more anisotropic than the model above. For $(\gamma_1,\gamma_2,\gamma_3)=(13.38,4.24,5.69)$ for Ge, $(6.98,2.06,2.93)$ for GaAs and $(4.28,0.34,1.45)$ for Si, $\delta/(1-\mu)$ is close to 0.5, and within this four-band Hamiltonian the cubic term increases the binding energy by about 6%, 7% and 10%. The first-order argument does not carry over to levels with $F\ge5/2$. Two such states can be connected by a rank-4 operator, so the cubic term can split these levels at first order in $\delta$.

Other errors lie outside both Hamiltonians. If the binding energy is comparable with the spin–orbit splitting, as for acceptors in silicon, the split-off band must be included. A short-range impurity potential acts mainly on the $L=0$ component, which is finite at the origin, and makes the binding energy depend on the chemical species. In hexagonal polytypes of SiC the crystal field splits the fourfold band edge itself, and the derivation has to start from a different band Hamiltonian.
